**Zero-phonon fraction versus quantum efficiency**

The zero-phonon fraction $D=\Gamma_0/\Gamma_r$ compares zero-phonon photons with all photons, while the quantum efficiency $\eta=\Gamma_r/(\Gamma_r+\Gamma_d)$ compares all photons with all decays. Here $\Gamma_0$, $\Gamma_r$ and $\Gamma_d$ are the zero-phonon, total photon and dark decay rates. The program obtains the phonon weights by diagonalizing a shifted oscillator and asserts that they and the summed photon rate agree with the closed formulas. Random races between decay channels test the two ratios, the lifetime and the recovery of $\eta$ from a cavity that speeds up the zero-phonon line. For rough parameters in the regime of the silicon vacancy in 4H-SiC, the output gives $D=0.101$ and $\eta=0.266$. Changing the dark rate alone moves $\eta$ from 1 to 0.043 while the calculated $D$ stays the same. Further assertions cover the steady state with a shelf level, the thermal loss of zero-phonon weight and the escape cone of a flat surface.

## Program and output

```python
"""
Result under test: the zero-phonon fraction D and the quantum efficiency eta
of a light-emitting centre are different ratios,
    D   = (zero-phonon photon rate) / (total photon rate),
    eta = (total photon rate) / (total photon rate + dark decay rate).
Model: one phonon mode, coupling strength S (mean of n over the weights p_n),
x = phonon energy / zero-phonon energy, gamma0 = photon rate if every photon
had the zero-phonon energy. The rate leaving n phonons behind is
gamma0 * p_n * (1 - n x)^3, which leads to
    D = exp(-S) / M,  M = 1 - 3xS + 3x^2(S+S^2) - x^3(S+3S^2+S^3).
A cavity multiplying only the zero-phonon rate by 1+F shortens the lifetime by
the factor 1 + F*eta*D. Rates are in 1/ns, energies in eV.
Example values are rough, in the regime of the silicon vacancy in 4H-SiC.
"""
import numpy as np
from scipy.constants import h, c, e, k
from scipy.special import factorial

E_ZPL = 1.35          # zero-phonon energy, eV
E_PHONON = 0.037      # effective phonon energy, eV
S_MAIN = 2.5          # coupling strength
GAMMA0 = 1 / 18.0     # 1/ns
DARK = 1 / 8.0        # 1/ns
F_CAVITY = 20.0       # extra zero-phonon rate, in units of the bare one
TRIALS = 1_000_000
LINES = np.arange(20)
x = E_PHONON / E_ZPL
rng = np.random.default_rng(12345)


def displaced_oscillator(S, size=90):
    """Diagonalize the shifted oscillator in the unshifted number basis."""
    n = np.arange(size)
    hop = np.sqrt(S * n[1:])
    return np.linalg.eigh(np.diag(n.astype(float))
                          + np.diag(hop, 1) + np.diag(hop, -1))


def phonon_weights(S):
    return displaced_oscillator(S)[1][LINES, 0] ** 2


def line_rates(S):
    return GAMMA0 * phonon_weights(S) * (1 - LINES * x) ** 3


def ratios(rates, dark):
    total = rates.sum()
    return rates[0] / total, total / (total + dark), 1 / (total + dark)


def race(rates, dark):
    """Every channel draws a random waiting time; the earliest one wins."""
    first = np.full(TRIALS, np.inf)
    winner = np.full(TRIALS, -1)
    for channel, rate in enumerate([*rates, dark]):
        if rate <= 0:
            continue
        t = rng.standard_exponential(TRIALS) / rate
        sooner = t < first
        first[sooner] = t[sooner]
        winner[sooner] = channel
    photons = np.count_nonzero(winner < len(rates))
    zero_phonon = np.count_nonzero(winner == 0)
    return zero_phonon / photons, photons / TRIALS, first.mean()


def check_race(counted, expected):
    """Five standard deviations of the counting noise are allowed."""
    D, eta, tau = expected
    assert abs(counted[0] - D) < 5 * np.sqrt(D * (1 - D) / (TRIALS * eta))
    assert abs(counted[1] - eta) < 5 * np.sqrt(eta * (1 - eta) / TRIALS) + 1e-12
    assert abs(counted[2] - tau) < 5 * tau / np.sqrt(TRIALS)


# Phonon weights and total photon rate against their closed forms
for S in (0.5, S_MAIN):
    levels, _ = displaced_oscillator(S)
    assert abs(levels[0] + S) < 1e-9
    poisson = np.exp(-S) * S ** LINES / factorial(LINES)
    assert np.allclose(phonon_weights(S), poisson, atol=1e-10)
    M = 1 - 3*x*S + 3*x**2*(S + S**2) - x**3*(S + 3*S**2 + S**3)
    assert abs(line_rates(S).sum() / GAMMA0 - M) < 1e-9
    assert abs(ratios(line_rates(S), DARK)[0] - np.exp(-S) / M) < 1e-9

rates = line_rates(S_MAIN)
photon_rate = rates.sum()
D, eta, tau = ratios(rates, DARK)
weights = phonon_weights(S_MAIN)
power_fraction = weights[0] / np.sum(weights * (1 - LINES * x) ** 4)

print("INPUTS (rough, silicon vacancy in 4H-SiC)")
print(f"zero-phonon energy: {E_ZPL:.2f} eV = {h*c/(e*E_ZPL)*1e9:.0f} nm")
print(f"phonon energy: {E_PHONON*1e3:.0f} meV; ratio x: {x:.5f}")
print(f"coupling strength S: {S_MAIN:.1f}")
print(f"1/gamma0: {1/GAMMA0:.0f} ns; dark lifetime: {1/DARK:.0f} ns")
print("MAIN RESULTS")
print("phonon weights p0..p5:", " ".join(f"{p:.4f}" for p in weights[:6]))
print(f"M = photon rate / gamma0: {photon_rate/GAMMA0:.4f}")
print(f"zero-phonon rate: {rates[0]*1e3:.3f} per us")
print(f"total photon rate: {photon_rate*1e3:.2f} per us")
print(f"dark rate: {DARK*1e3:.1f} per us")
print(f"exp(-S): {np.exp(-S_MAIN):.4f}")
print(f"D by photon number: {D:.4f}; by energy: {power_fraction:.4f}")
print(f"quantum efficiency eta: {eta:.4f}; product eta*D: {eta*D:.4f}")
print(f"lifetime: {tau:.3f} ns")
print(f"true radiative lifetime: {1/photon_rate:.2f} ns")
print(f"false one, D mistaken for eta: {tau/D:.1f} ns")
print(f"per million: zero-phonon {1e6*eta*D:.0f}, "
      f"sideband {1e6*eta*(1-D):.0f}, dark {1e6*(1-eta):.0f}")

# Change only the dark rate: D must stay, eta and lifetime must move
print("DARK RATE VARIED (counted = random race of 1e6 excitations)")
counted_main = None
for dark in (0.0, DARK, 1.0):
    expected = ratios(rates, dark)
    counted = race(rates, dark)
    check_race(counted, expected)
    if dark == DARK:
        counted_main = counted
    print(f"dark {dark*1e3:.0f} per us: D {expected[0]:.4f}, "
          f"eta {expected[1]:.4f}, lifetime {expected[2]:.3f} ns")
    print(f"  counted: D {counted[0]:.4f}, eta {counted[1]:.4f}, "
          f"lifetime {counted[2]:.3f} ns")

# Change the coupling, then also the dark rate: the ranking can reverse
weak = line_rates(0.5)
D_weak, eta_weak, _ = ratios(weak, DARK)
assert D_weak / D > 5 and abs(eta_weak / eta - 1) < 0.2
second = ratios(weak, 1.0)
check_race(race(weak, 1.0), second)
assert second[0] > D and second[1] < eta
print("COUPLING VARIED")
print(f"S 0.5, dark lifetime 8 ns: D {D_weak:.4f}, eta {eta_weak:.4f}")
print(f"second centre, S 0.5, dark lifetime 1 ns: D {second[0]:.4f}, "
      f"eta {second[1]:.4f}, product {second[0]*second[1]:.4f}")

# Cavity: recover eta from two lifetimes, one spectrum and a known F
cavity_rates = rates.copy()
cavity_rates[0] *= 1 + F_CAVITY
D_c, eta_c, tau_c = ratios(cavity_rates, DARK)
counted_c = race(cavity_rates, DARK)
assert abs(counted_c[0] - (1+F_CAVITY)*D/(1+F_CAVITY*D)) < 0.004
shortening = counted_main[2] / counted_c[2]
assert abs(shortening - (1 + F_CAVITY * eta * D)) < 0.012
eta_recovered = (shortening - 1) / (F_CAVITY * counted_main[0])
assert abs(eta_recovered / eta - 1) < 0.04   # counting noise of the ratio
assert eta_c > eta
print("CAVITY ON THE ZERO-PHONON LINE")
print(f"F: {F_CAVITY:.0f}; lifetime in cavity: {tau_c:.3f} ns")
print(f"lifetime ratio: {tau/tau_c:.4f}; counted: {shortening:.4f}")
print(f"D in cavity: {D_c:.4f}; eta in cavity: {eta_c:.4f}")
print(f"bare eta recovered from counted data: {eta_recovered:.4f}")

print("NEGLECTED EFFECTS")
# Warm crystal: many weakly coupled modes, each returning to its own level
T, modes = 300.0, 2000
boltz = np.exp(-E_PHONON * e / (k * T))
occupation = boltz / (1 - boltz)
_, vectors = displaced_oscillator(S_MAIN / modes, 60)
stay = np.diag(vectors) ** 2
populations = (1 - boltz) * boltz ** np.arange(60)
warm_sum = np.sum(populations * stay) ** modes
warm = np.exp(-S_MAIN * (2 * occupation + 1))
assert abs(warm_sum / warm - 1) < 3e-3       # finite number of modes
print(f"300 K: phonon occupation {occupation:.4f}, "
      f"zero-phonon weight {warm:.4f}")

# Two phonon energies with the same mean and the same total coupling
half = phonon_weights(S_MAIN / 2)
n1, n2 = np.meshgrid(LINES, LINES, indexing="ij")
lost = (0.020 * n1 + 0.054 * n2) / E_ZPL
D_two = half[0]**2 / np.sum(np.outer(half, half) * (1 - lost)**3)
assert abs(D_two / D - 1) < 0.02
print(f"phonons of 20 and 54 meV instead of 37 meV: D {D_two:.4f}")

# Detector that sees nothing beyond a cut-off wavelength
cut_nm = 1050.0
seen = h * c / (e * (E_ZPL - LINES * E_PHONON)) * 1e9 < cut_nm
D_cut = rates[0] / rates[seen].sum()
assert D_cut > D
print(f"detector blind beyond {cut_nm:.0f} nm: apparent D {D_cut:.4f}")

# Dark decay through a shelf: steady state of ground, excited, shelf
# under one-way (off-resonant) pumping, without stimulated emission
shelf_life = 100.0    # ns, rough


def steady_state(pump):
    matrix = np.array([[pump, -(photon_rate + DARK), 0.0],
                       [0.0, DARK, -1 / shelf_life],
                       [1.0, 1.0, 1.0]])
    return np.linalg.solve(matrix, [0.0, 0.0, 1.0])


for pump in (1e-3, 1.0, 1e5):
    ground, excited, _ = steady_state(pump)
    assert abs(photon_rate * excited / (pump * ground) / eta - 1) < 1e-6
saturated = photon_rate * steady_state(1e5)[1]
assert abs(saturated * (1 + DARK*shelf_life) / photon_rate - 1) < 1e-4
print(f"saturated photon rate, no shelf: {photon_rate*1e3:.2f} per us")
print(f"with {shelf_life:.0f} ns shelf: {saturated*1e3:.3f} per us")

# Escape through one flat face, isotropic emission, reflection left out
index = 2.6
escape = (1 - np.sqrt(1 - 1 / index**2)) / 2
v = rng.standard_normal((TRIALS, 3))
sine = np.hypot(v[:, 0], v[:, 1]) / np.linalg.norm(v, axis=1)
escaped = np.mean((v[:, 2] > 0) & (index * sine < 1))
assert abs(escaped - escape) < 5 * np.sqrt(escape / TRIALS)
print(f"escape fraction, index {index:.1f}: {escape:.4f}")
print(f"escaping photons per excitation: {eta*escape:.4f}")
print("PASS")
```

Running it gives:

```
INPUTS (rough, silicon vacancy in 4H-SiC)
zero-phonon energy: 1.35 eV = 918 nm
phonon energy: 37 meV; ratio x: 0.02741
coupling strength S: 2.5
1/gamma0: 18 ns; dark lifetime: 8 ns
MAIN RESULTS
phonon weights p0..p5: 0.0821 0.2052 0.2565 0.2138 0.1336 0.0668
M = photon rate / gamma0: 0.8134
zero-phonon rate: 4.560 per us
total photon rate: 45.19 per us
dark rate: 125.0 per us
exp(-S): 0.0821
D by photon number: 0.1009; by energy: 0.1077
quantum efficiency eta: 0.2655; product eta*D: 0.0268
lifetime: 5.876 ns
true radiative lifetime: 22.13 ns
false one, D mistaken for eta: 58.2 ns
per million: zero-phonon 26795, sideband 238727, dark 734477
DARK RATE VARIED (counted = random race of 1e6 excitations)
dark 0 per us: D 0.1009, eta 1.0000, lifetime 22.129 ns
  counted: D 0.1008, eta 1.0000, lifetime 22.106 ns
dark 125 per us: D 0.1009, eta 0.2655, lifetime 5.876 ns
  counted: D 0.1016, eta 0.2653, lifetime 5.883 ns
dark 1000 per us: D 0.1009, eta 0.0432, lifetime 0.957 ns
  counted: D 0.1018, eta 0.0433, lifetime 0.957 ns
COUPLING VARIED
S 0.5, dark lifetime 8 ns: D 0.6314, eta 0.2992
second centre, S 0.5, dark lifetime 1 ns: D 0.6314, eta 0.0507, product 0.0320
CAVITY ON THE ZERO-PHONON LINE
F: 20; lifetime in cavity: 3.826 ns
lifetime ratio: 1.5359; counted: 1.5359
D in cavity: 0.7021; eta in cavity: 0.5218
bare eta recovered from counted data: 0.2638
NEGLECTED EFFECTS
300 K: phonon occupation 0.3141, zero-phonon weight 0.0171
phonons of 20 and 54 meV instead of 37 meV: D 0.1008
detector blind beyond 1050 nm: apparent D 0.1099
saturated photon rate, no shelf: 45.19 per us
with 100 ns shelf: 3.347 per us
escape fraction, index 2.6: 0.0385
escaping photons per excitation: 0.0102
PASS
```
